# Structure-factor symmetry and centric phases: silicon in hexagonal axes

## Result

Let $x$ be a column of fractional coordinates and $h$ a row of integer indices, with

$$F(h)=V\int_{\text{cell}}\rho(x)\,e^{2\pi i hx}\,d^3x .$$

If the space-group operation $x\mapsto Rx+t$ leaves the scattering density $\rho$ invariant, then

$$F(hR)=F(h)\,e^{-2\pi i ht}.$$

If also $hR=-h$, $\rho$ is real and $F(h)\neq0$, the phase obeys $\varphi(h)=\pi ht \pmod \pi$. Moving the origin to $p$, so that $x'=x-p$, changes the phase by $-2\pi hp$.

## Setting

Silicon, $Fd\bar3m$, is described in the hexagonal cell

$$A=\tfrac12(b-a),\quad B=\tfrac12(c-b),\quad C=a+b+c,$$

with centring translations $(\tfrac23,\tfrac13,\tfrac13)$ and $(\tfrac13,\tfrac23,\tfrac23)$. The model has identical spherical atoms at rest, with real scattering factor $f>0$ at the length of $h$ considered.

| Origin choice | Atoms, plus centring | Inversion: $t$ |
|---|---|---|
| 1 | $(0,0,0),\ (0,0,\tfrac14)$ | $(0,0,\tfrac14)$ |
| 2 | $(0,0,\pm\tfrac18)$ | $(0,0,0)$ |

Choice 2 follows from choice 1 with $p=(0,0,\tfrac18)$. The threefold axis along $C$ has $t=0$ in both choices and

$$R=\begin{pmatrix}0&-1&0\\1&-1&0\\0&0&1\end{pmatrix}.$$

## Wrong attempt

**This derivation is wrong.** The atom sum for $h=(1,0,1)$ gives $F=3\sqrt2\,f\,e^{i\pi/4}$ in choice 1 and $3\sqrt2\,f$ in choice 2. The threefold axis is then applied to the indices as a column:

$$R\begin{pmatrix}1\\0\\1\end{pmatrix}=\begin{pmatrix}0\\1\\1\end{pmatrix}.$$

Since $t=0$, the attempt concludes that $F(0,1,1)=F(1,0,1)$, with phase $\pi/4$ in choice 1 and $0$ in choice 2.

## Symptom

The centring translation has $R=1$ and $t=(\tfrac23,\tfrac13,\tfrac13)$. For $h=(0,1,1)$ it requires

$$F(0,1,1)=F(0,1,1)\,e^{-4\pi i/3},$$

hence $F(0,1,1)=0$. The attempt has given a phase to an extinct reflection.

## Faulty line

The fault is the product $Rh$. The exponent contains $h(Rx)=(hR)x$, so the new indices are the row $hR$. Here

$$(1,0,1)R=(0,-1,1),\qquad (1,0,1)R^{-1}=(-1,1,1).$$

The index triple $(0,1,1)$ is neither of these.

## Mended derivation

Substitute $x=Ry+t$ in the integral. Since $|\det R|=1$ and the integrand is lattice-periodic,

$$F(h)=V\int_{\text{cell}}\rho(Ry+t)\,e^{2\pi i h(Ry+t)}\,d^3y=e^{2\pi i ht}F(hR).$$

This is the first result. For the threefold axis it gives $F(0,-1,1)=F(1,0,1)$.

For real $\rho$, $F(-h)=F(h)^*$. With $hR=-h$ and $F=|F|e^{i\varphi}$,

$$e^{-2i\varphi}=e^{-2\pi i ht},$$

so $\varphi=\pi ht\pmod\pi$. Inversion therefore restricts the phase of every nonzero $F(h,k,l)$ to $\pi l/4$ modulo $\pi$ in choice 1, and to $0$ modulo $\pi$ in choice 2.

Putting $x=x'+p$ in the integral gives $F'(h)=F(h)e^{-2\pi i hp}$. For $(1,0,1)$ the change is $-\pi/4$, which links the two phases found from the atom sum.

## Size of the error

For $(0,1,1)$ the attempt gives $|F|=$ 4.24 $f$ instead of zero, and $|F|^2=$ 18 $f^2$ instead of zero. The false amplitude is 70.7 % of $6f$, the in-phase sum of the six atoms in the hexagonal cell. It is the same in both origin choices, because an origin shift changes phases and leaves $|F|$ unchanged.